# Potential Drop Across a Magnetic Presheath at a Grazing Wall: test program

```python
"""
Magnetic presheath at a wall inclined to a magnetic field.
Result under test: between parallel-sonic and normal-sonic ion flow,
the potential energy drop is Te*ln(1/sin(alpha)).
alpha: angle between field and wall surface; s, c: its sine and cosine.
Speeds are in cs=sqrt(Te/mi), lengths in rho_s=cs/(ion gyrofrequency),
potential phi in Te/e, density in its value at the presheath entrance.
z points to the wall; the field is along (c, 0, s).
Ions are cold; electrons obey n=exp(phi) unless stated otherwise.
"""
import numpy as np
import sympy as sp
from math import sin, cos, log, exp, sqrt, pi, radians, degrees
from math import erf, atan2, asin, hypot
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq

# Inputs: illustrative helium values, not a self-consistent discharge.
# The ionization rate is about ten times the Maxwellian value at this Te.
angle_deg = 5.0
Te_eV = 6.0
density_cm3 = 1.0e11
field_G = 875.0
pressure_mTorr = 0.1
gas_K = 300.0
collision_cm2 = 3.0e-15
ionization_cm3_s = 1.0e-9
Ti_eV = 0.1

alpha = radians(angle_deg)
s, c = sin(alpha), cos(alpha)
ideal_drop = log(1/s)
Te_J = Te_eV*const.e
ion_mass = const.physical_constants["alpha particle mass"][0] + const.m_e
field_T = field_G*1e-4
density = density_cm3*1e6
sound_speed = sqrt(Te_J/ion_mass)
rho_s = sound_speed*ion_mass/(const.e*field_T)
debye = sqrt(const.epsilon_0*Te_J/(density*const.e**2))
electron_radius = sqrt(const.m_e*Te_J)/(const.e*field_T)
debye_ratio = debye/rho_s


def closed_velocity(uz):
    """Velocity from the two integrals, for sonic entrance flow."""
    ux = c + (1 + s*s - s*uz - s/uz)/c
    uy_squared = 1 + 2*log(uz/s) - ux*ux - uz*uz
    return ux, sqrt(uy_squared)


def quasineutral_rhs(z, u):
    """Momentum balance with the quasi-neutral electric field."""
    ux, uy, uz = u
    return [s*uy/uz, c - s*ux/uz, c*uy*uz/(1 - uz*uz)]


# Symbolic expansion about the entrance, for general Mach number
M, S, eps = sp.symbols("M S epsilon", positive=True)
C = sp.sqrt(1 - S**2)
uz_sym = M*S*(1 + eps)
ux_sym = M*C - S/C*(uz_sym + 1/uz_sym - M*S - 1/(M*S))
uy2_sym = M**2 + 2*sp.log(1 + eps) - ux_sym**2 - uz_sym**2
second = sp.diff(uy2_sym, eps, 2).subs(eps, 0)/2
expected_second = (1 - M**2*S**2)*(M**2 - 1)/(M**2*(1 - S**2))
assert sp.simplify(second - expected_second) == 0
third = sp.diff(uy2_sym, eps, 3).subs({eps: 0, M: 1})/6
assert sp.simplify(third - sp.Rational(2, 3)) == 0

# Growth rate from eigenvalues of a finite-difference Jacobian
growth_squared = {}
for mach in (0.9, 1.2):
    base = np.array([mach*c, 0.0, mach*s])
    jacobian = np.zeros((3, 3))
    step = 1e-6
    for j in range(3):
        shift = np.zeros(3)
        shift[j] = step
        plus = np.array(quasineutral_rhs(0, base + shift))
        minus = np.array(quasineutral_rhs(0, base - shift))
        jacobian[:, j] = (plus - minus)/(2*step)
    eigenvalues = np.linalg.eigvals(jacobian)
    numerical = (eigenvalues[np.argmax(abs(eigenvalues))]**2).real
    formula = (mach**2 - 1)/(mach**2*(1 - mach**2*s**2))
    assert abs(numerical - formula) < 1e-5
    growth_squared[mach] = numerical
assert growth_squared[0.9] < 0 < growth_squared[1.2]

# Integrate momentum equations from the tail and test both integrals
small = 0.01
start = [c + (c*c*small - small**2 + small**3)/c,
         sqrt(2/3)*small**1.5, s*(1 + small)]
uz_cut = s*exp(0.1)


def at_cut(z, u):
    return u[2] - uz_cut


def near_sonic(z, u):
    return u[2] - 0.99


near_sonic.terminal = True
flow = solve_ivp(quasineutral_rhs, (0, 100), start, method="DOP853",
                 rtol=1e-10, atol=1e-12, events=[at_cut, near_sonic])
assert len(flow.t_events[0]) == 1 and len(flow.t_events[1]) == 1
end = flow.y_events[1][0]
ux_end, uy_end = closed_velocity(end[2])
assert abs(end[0] - ux_end) < 1e-5
assert abs(end[1] - uy_end) < 1e-5
energy_gain = (float(np.dot(end, end)) - 1)/2
assert abs(energy_gain - log(end[2]/s)) < 1e-5


def dz_duz(uz):
    return (1/uz - uz)/(c*closed_velocity(uz)[1])


def speed(uz):
    return sqrt(1 + 2*log(uz/s))


distance_ode = flow.t_events[1][0] - flow.t_events[0][0]
distance_quad = quad(dz_duz, uz_cut, 0.99, epsabs=1e-9, limit=200)[0]
assert abs(distance_ode - distance_quad) < 1e-3

# Algebraic tail: compare distance with the integrated tail law
e1, e2 = 1e-3, 4e-3
tail_distance = quad(lambda e: s*dz_duz(s*(1 + e)), e1, e2,
                     epsabs=1e-5, limit=200)[0]
tail_law = sqrt(6)*c*(1/sqrt(e1) - 1/sqrt(e2))
assert abs(tail_distance/tail_law - 1) < 0.02

# Layer size, ion path and transit time, from 0.1 Te drop to sonic exit
thickness = quad(dz_duz, uz_cut, 1, limit=200)[0]
path = quad(lambda u: speed(u)*dz_duz(u)/u, uz_cut, 1, limit=200)[0]
transit = quad(lambda u: dz_duz(u)/u, uz_cut, 1, limit=200)[0]
transit_s = transit*rho_s/sound_speed

# Floating wall: one-sided electron flux along the field by quadrature
wall_drop = 0.5*log(ion_mass/(2*pi*const.m_e))
electron_flux = quad(lambda v: v*exp(-v*v/2)/sqrt(2*pi),
                     sqrt(2*wall_drop), np.inf)[0]
ion_flux = sqrt(const.m_e/ion_mass)
assert abs(electron_flux/ion_flux - 1) < 1e-6
no_sheath_angle = degrees(asin(sqrt(2*pi*const.m_e/ion_mass)))


def poisson_run(ratio):
    """Solve ion momentum and Poisson equations up to the wall."""
    uz0 = 1.2*s
    ux0, uy0 = closed_velocity(uz0)
    slope0 = -c*uy0/(1 - uz0*uz0)
    initial = [ux0, uy0, uz0, log(s/uz0), slope0]

    def rhs(z, y):
        ux, uy, uz, phi, slope = y.tolist()
        return [s*uy/uz, c - s*ux/uz, (-slope - c*uy)/uz,
                slope, (exp(phi) - s/uz)/ratio**2]

    def normal_sonic(z, y):
        return y[2] - 1

    def wall(z, y):
        return y[3] + wall_drop

    wall.terminal = True
    run = solve_ivp(rhs, (0, 15), initial, method="DOP853",
                    rtol=1e-8, atol=1e-10, events=[normal_sonic, wall])
    assert len(run.t_events[0]) == 1 and len(run.t_events[1]) == 1
    sheath_width = run.t_events[1][0] - run.t_events[0][0]
    return -run.y_events[0][0][3], run.y_events[1][0], sheath_width


# Drop at the normal-sonic point must tend to the flux result.
# The leading finite-Debye excess varies as ratio**0.8; the tolerance
# covers the next order left after extrapolation.
ratios = [debye_ratio, debye_ratio/2, debye_ratio/4]
runs = [poisson_run(r) for r in ratios]
drops = [r[0] for r in runs]
assert drops[0] > drops[1] > drops[2] > ideal_drop
extrapolated = drops[2] - (drops[1] - drops[2])/(2**0.8 - 1)
assert abs(extrapolated - ideal_drop) < 0.02
impact = runs[0][1]
impact_energy = float(np.dot(impact[:3], impact[:3]))/2
assert abs(impact_energy - 0.5 - wall_drop) < 1e-4
impact_angle = degrees(atan2(impact[2], hypot(impact[0], impact[1])))


# Electrons lost to the wall: cut Maxwellian and its own sonic speed
def log_cut_density(phi):
    return phi + log((1 + erf(sqrt(phi + wall_drop)))/2)


def log_cut_flux(phi):
    h = 1e-5
    slope = (log_cut_density(phi + h) - log_cut_density(phi - h))/(2*h)
    return log_cut_density(phi) - 0.5*log(slope)


cut_drop = -brentq(lambda p: log_cut_flux(p) - log_cut_flux(0) - log(s),
                   -wall_drop + 0.05, -0.5)

# Gas collisions, ionization and ion temperature.
# Collision and ionization estimates count only the layer after the
# 0.1 Te cut and use the ideal path and transit time, which gas drag
# and ionization would shorten.
gas_density = pressure_mTorr*1e-3*const.torr/(const.k*gas_K)
mean_free_path = 1/(gas_density*collision_cm2*1e-4)
collision_fraction = 1 - exp(-path*rho_s/mean_free_path)
flux_gain = gas_density*ionization_cm3_s*1e-6*transit_s
thermal_shift = 0.5*log(1 + 3*Ti_eV/Te_eV)

ux1, uy1 = closed_velocity(1.0)
exit_angle = degrees(atan2(1, hypot(ux1, uy1)))

print(f"Input: field angle to surface = {angle_deg:.1f} deg")
print(f"Input: electron temperature = {Te_eV:.1f} eV")
print(f"Input: plasma density = {density_cm3:.1e} cm^-3")
print(f"Input: magnetic field = {field_G:.0f} G")
print(f"Input: gas pressure = {pressure_mTorr:.2f} mTorr")
print(f"Input: gas temperature = {gas_K:.0f} K")
print(f"Rough input: ion-neutral cross section = {collision_cm2:.1e} cm^2")
print(f"Illustrative input: ionization rate = {ionization_cm3_s:.1e} cm^3/s")
print(f"Rough input: ion temperature = {Ti_eV:.2f} eV")
print(f"sin(alpha) = exit/entrance density = {s:.5f}")
print(f"cos(alpha) = {c:.5f}")
print(f"Ideal presheath drop = {ideal_drop:.4f} Te/e")
print(f"Ideal presheath drop = {ideal_drop*Te_eV:.2f} V")
for a in (4, 6, 10, 20):
    print(f"Ideal drop at {a} deg = {-log(sin(radians(a))):.3f} Te/e")
print(f"Drop for entrance Mach 1.2 = {ideal_drop-log(1.2):.3f} Te/e")
for mach, value in growth_squared.items():
    print(f"Growth rate squared, Mach {mach} = {value:.4f} rho_s^-2")
print(f"Ion sound speed = {sound_speed/1000:.2f} km/s")
print(f"Ion sound gyroradius rho_s = {rho_s*1000:.2f} mm")
print(f"Entrance Debye length = {debye*1e6:.1f} um")
print(f"Debye length / rho_s = {debye_ratio:.5f}")
print(f"Exit velocity x, y, z = {ux1:.3f}, {uy1:.3f}, 1.000 cs")
print(f"Exit flow angle to surface = {exit_angle:.1f} deg")
print(f"Thickness from 0.1 Te drop = {thickness:.2f} rho_s")
print(f"Thickness from 0.1 Te drop = {thickness*rho_s*1000:.1f} mm")
print(f"Ion path from 0.1 Te drop = {path*rho_s*100:.1f} cm")
print(f"Transit time from 0.1 Te drop = {transit_s*1e6:.1f} us")
print(f"Total floating-wall drop = {wall_drop:.3f} Te/e")
print(f"Total floating-wall drop = {wall_drop*Te_eV:.2f} V")
print(f"Debye-sheath remainder = {wall_drop-ideal_drop:.3f} Te/e")
print(f"Angle of zero Debye remainder, full Boltzmann electrons = {no_sheath_angle:.2f} deg")
for r, d in zip(ratios, drops):
    print(f"Poisson drop, Debye/rho_s {r:.5f} = {d:.4f} Te/e")
print(f"Poisson drop extrapolated to zero = {extrapolated:.4f} Te/e")
print(f"Finite-Debye shift in example = {drops[0]-ideal_drop:+.3f} Te/e")
print(f"Sonic point to wall = {runs[0][2]*rho_s*1000:.2f} mm")
print(f"Ion impact energy = {impact_energy*Te_eV:.1f} eV")
print(f"Ion impact angle to surface = {impact_angle:.1f} deg")
print(f"Drop with lost electrons = {cut_drop:.3f} Te/e")
print(f"Lost-electron shift = {cut_drop-ideal_drop:+.3f} Te/e")
print(f"Ion-neutral mean free path = {mean_free_path*100:.0f} cm")
print(f"Ions colliding, ideal path after cut = {100*collision_fraction:.0f} %")
print(f"Flux gained by ionization, ideal transit after cut = {100*flux_gain:.1f} %")
print(f"Ionization shift estimate, ideal transit after cut = {-log(1+flux_gain):+.3f} Te/e")
print(f"Ion-temperature shift scale = {thermal_shift:.3f} Te/e")
print(f"Electron gyroradius / entrance Debye length = {electron_radius/debye:.2f}")
print("finished without a failed check")
```

Output:

```
Input: field angle to surface = 5.0 deg
Input: electron temperature = 6.0 eV
Input: plasma density = 1.0e+11 cm^-3
Input: magnetic field = 875 G
Input: gas pressure = 0.10 mTorr
Input: gas temperature = 300 K
Rough input: ion-neutral cross section = 3.0e-15 cm^2
Illustrative input: ionization rate = 1.0e-09 cm^3/s
Rough input: ion temperature = 0.10 eV
sin(alpha) = exit/entrance density = 0.08716
cos(alpha) = 0.99619
Ideal presheath drop = 2.4401 Te/e
Ideal presheath drop = 14.64 V
Ideal drop at 4 deg = 2.663 Te/e
Ideal drop at 6 deg = 2.258 Te/e
Ideal drop at 10 deg = 1.751 Te/e
Ideal drop at 20 deg = 1.073 Te/e
Drop for entrance Mach 1.2 = 2.258 Te/e
Growth rate squared, Mach 0.9 = -0.2360 rho_s^-2
Growth rate squared, Mach 1.2 = 0.3089 rho_s^-2
Ion sound speed = 12.03 km/s
Ion sound gyroradius rho_s = 5.70 mm
Entrance Debye length = 57.6 um
Debye length / rho_s = 0.01010
Exit velocity x, y, z = 1.833, 1.233, 1.000 cs
Exit flow angle to surface = 24.4 deg
Thickness from 0.1 Te drop = 7.02 rho_s
Thickness from 0.1 Te drop = 40.0 mm
Ion path from 0.1 Te drop = 38.6 cm
Transit time from 0.1 Te drop = 25.0 us
Total floating-wall drop = 3.529 Te/e
Total floating-wall drop = 21.17 V
Debye-sheath remainder = 1.088 Te/e
Angle of zero Debye remainder, full Boltzmann electrons = 1.68 deg
Poisson drop, Debye/rho_s 0.01010 = 2.5010 Te/e
Poisson drop, Debye/rho_s 0.00505 = 2.4742 Te/e
Poisson drop, Debye/rho_s 0.00252 = 2.4594 Te/e
Poisson drop extrapolated to zero = 2.4394 Te/e
Finite-Debye shift in example = +0.061 Te/e
Sonic point to wall = 0.59 mm
Ion impact energy = 24.2 eV
Ion impact angle to surface = 36.0 deg
Drop with lost electrons = 2.342 Te/e
Lost-electron shift = -0.098 Te/e
Ion-neutral mean free path = 104 cm
Ions colliding, ideal path after cut = 31 %
Flux gained by ionization, ideal transit after cut = 8.0 %
Ionization shift estimate, ideal transit after cut = -0.077 Te/e
Ion-temperature shift scale = 0.024 Te/e
Electron gyroradius / entrance Debye length = 1.16
finished without a failed check
```
